# Fowler-Nordheim current ratio of two barriers at two fields: a numerical check

```python
"""Fowler-Nordheim tunnelling through two barriers at equal field.

Result under test: the ratio of exponential factors, low over high barrier,
  R(F) = exp[4 sqrt(2m) (phi2^1.5 - phi1^1.5) / (3F)]   (atomic units),
is 6.8 at 5 MV/cm and 2.6 at 10 MV/cm for phi1 = 1.0 eV, phi2 = 1.2 eV,
m = 0.2 electron masses, and R(2F) = sqrt(R(F)).
phi: barrier above the Fermi level; F: force on the electron; m: barrier mass.
Internal units: eV and nm, so F is in eV/nm (1 MV/cm = 0.1 eV/nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import airy

H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m_e, eV nm^2
HBAR_EVS = const.hbar / const.e
KB = const.k / const.e
MVCM = 0.1                                               # eV/nm per MV/cm

LOW, HIGH, MASS = 1.0, 1.2, 0.2
FIELDS = (5.0, 10.0)          # MV/cm
FILM, THIN = 5.0, 1.5         # nm
EPS_OPT = 4.0                 # rough optical permittivity of hafnia
BREAKDOWN, COERCIVE = 5.0, 1.5   # MV/cm, rough values for thin hafnia
TEMPERATURE = 300.0           # K
ELECTRODE_KINETIC = 5.0       # eV, free-electron electrode
MISMATCH = 0.05               # fractional field deficit, high-barrier junction


def exponent(phi, field, mass=MASS):
    """Closed-form WKB exponent of the triangular barrier."""
    return 4 * np.sqrt(mass / H2M) * phi**1.5 / (3 * field * MVCM)


def action(phi, field, thickness=np.inf, image=0.0):
    """Twice the integral of the decay constant, from its definition.
    image: strength a of the image potential -a/x, in eV nm."""
    force = field * MVCM
    root = np.sqrt(phi**2 - 4 * force * image)
    start = (phi - root) / (2 * force)
    stop = min((phi + root) / (2 * force), thickness)

    def decay(x):
        pull = image / x if image > 0 else 0.0
        return np.sqrt(max(phi - force * x - pull, 0.0) * MASS / H2M)

    return 2 * quad(decay, start, stop, epsabs=1e-10, limit=300)[0]


def closed_ratio(field, mass=MASS):
    return np.exp(exponent(HIGH, field, mass) - exponent(LOW, field, mass))


def action_ratio(field, **kwargs):
    return np.exp(action(HIGH, field, **kwargs) - action(LOW, field, **kwargs))


def transmission(phi, field):
    """Exact Airy transmission at the Fermi level, normal incidence,
    for a triangular barrier with no far electrode."""
    force = field * MVCM
    scale = (MASS * force / H2M) ** (1 / 3)
    ai, aip, bi, bip = airy(scale * phi / force)
    psi, slope = bi + 1j * ai, -scale * (bip + 1j * aip)
    k = np.sqrt(ELECTRODE_KINETIC / H2M)
    incident = (psi + slope / (1j * k * MASS)) / 2
    return scale / (np.pi * MASS * k * abs(incident)**2)


def current(phi, field, temperature=0.0):
    """WKB current density in A/cm^2, integrated over all incident states.
    Emission above the barrier top is negligible here and is left out."""
    s0 = exponent(phi, field)
    top = phi + 40 * 2 * phi / (3 * s0)

    def integrand(w):
        if temperature > 0:
            kt = KB * temperature
            supply = kt * np.logaddexp(0.0, (w - phi) / kt)
        else:
            supply = w - phi
        return supply * np.exp(s0 - exponent(w, field))

    total = quad(integrand, phi, top, epsabs=1e-13, limit=300)[0]
    if temperature > 0:
        total += quad(integrand, 0.0, phi, epsabs=1e-13, limit=300)[0]
    unit = const.e * MASS / (4 * np.pi**2 * H2M * HBAR_EVS) * 1e14
    return unit * total * np.exp(-s0)


def closed_current(phi, field):
    """F^2 exp(-S) / (16 pi^2 phi) in A/cm^2."""
    force = field * MVCM
    unit = const.e / (16 * np.pi**2 * HBAR_EVS) * 1e14
    return unit * force**2 / phi * np.exp(-exponent(phi, field))


# Exponent and ratio: integral definition against closed form.
for F in FIELDS:
    for phi in (LOW, HIGH):
        assert abs(action(phi, F) / exponent(phi, F) - 1) < 1e-6
        assert phi / (F * MVCM) < FILM
        assert 0 < transmission(phi, F) < 1
assert round(action_ratio(5.0), 1) == 6.8
assert round(action_ratio(10.0), 1) == 2.6
assert abs(action_ratio(10.0)**2 / action_ratio(5.0) - 1) < 1e-5

# The exact wave solution must follow the 1/F law at weak field, where its
# prefactor does not depend on F; corrections are of order 1/S.
log_t = [np.log(transmission(LOW, F) / transmission(HIGH, F)) for F in (0.5, 1.0)]
law = np.log(closed_ratio(0.5)) - np.log(closed_ratio(1.0))
assert abs((log_t[0] - log_t[1]) / law - 1) < 5e-3

# Prefactor of the current, its -1/S correction, and the surviving 1/phi.
weak = 0.5
s_weak = exponent(LOW, weak)
quotient = current(LOW, weak) / closed_current(LOW, weak)
assert abs(quotient - (1 - 1 / s_weak)) < 5 / s_weak**2
weak_prefactor = current(LOW, weak) / current(HIGH, weak) / closed_ratio(weak)
assert abs(weak_prefactor - HIGH / LOW) < 0.02
assert abs(current(LOW, 5.0, 10.0) / current(LOW, 5.0) - 1) < 5e-3

# Direct tunnelling in a thin film: cut-off formula, and loss of the fall.
for phi in (LOW, HIGH):
    rest = phi - 5.0 * MVCM * THIN
    cut = exponent(phi, 5.0) - exponent(rest, 5.0)
    assert abs(action(phi, 5.0, thickness=THIN) / cut - 1) < 1e-6
assert action_ratio(5.0, thickness=THIN) < action_ratio(10.0, thickness=THIN)

IMAGE = const.e / (16 * np.pi * const.epsilon_0 * EPS_OPT) * 1e9   # eV nm


def show(label, function, digits=3):
    values = [function(F) for F in FIELDS]
    print(label + ": " + " | ".join(f"{v:.{digits}f}" for v in values))


def show_sci(label, function):
    print(label + ": " + " | ".join(f"{function(F):.2e}" for F in FIELDS))


print(f"Barriers (eV): {LOW} and {HIGH}; mass (m_e): {MASS}")
print(f"Film thickness (nm): {FILM}; thin film (nm): {THIN}")
print(f"Rough optical permittivity: {EPS_OPT}")
print(f"Rough breakdown, coercive field (MV/cm): {BREAKDOWN}, {COERCIVE}")
print(f"Temperature (K): {TEMPERATURE}")
print(f"Electrode kinetic energy (eV): {ELECTRODE_KINETIC}")
print(f"S*F, low barrier (MV/cm): {exponent(LOW, 1.0):.2f}")
print(f"S*F, high barrier (MV/cm): {exponent(HIGH, 1.0):.2f}")
print(f"F ln R (MV/cm): {np.log(closed_ratio(1.0)):.3f}")
print("Below: value at first field | value at second field")
show("Field (MV/cm)", lambda F: F, 1)
show("Exponent S, low barrier", lambda F: exponent(LOW, F))
show("Exponent S, high barrier", lambda F: exponent(HIGH, F))
show("ln R", lambda F: np.log(closed_ratio(F)))
show("Exponential ratio R", closed_ratio)
show("Exit distance, low barrier (nm)", lambda F: LOW / (F * MVCM), 2)
show("Exit distance, high barrier (nm)", lambda F: HIGH / (F * MVCM), 2)
show("Voltage across film (V)", lambda F: F * MVCM * FILM, 2)
show("R times phi2/phi1", lambda F: closed_ratio(F) * HIGH / LOW)
show("Full WKB current ratio, 0 K", lambda F: current(LOW, F) / current(HIGH, F))
show("Full WKB current ratio, 300 K",
     lambda F: current(LOW, F, TEMPERATURE) / current(HIGH, F, TEMPERATURE))
show("300 K over 0 K current, low barrier",
     lambda F: current(LOW, F, TEMPERATURE) / current(LOW, F))
show("Exact transmission ratio, normal incidence, no far electrode",
     lambda F: transmission(LOW, F) / transmission(HIGH, F))
show("Image lowering of barrier top (eV)", lambda F: 2 * np.sqrt(IMAGE * F * MVCM))
show("S with image force, low barrier", lambda F: action(LOW, F, image=IMAGE))
show("S with image force, high barrier", lambda F: action(HIGH, F, image=IMAGE))
show("R with image force", lambda F: action_ratio(F, image=IMAGE))
show("R, high-barrier field 5 % lower",
     lambda F: np.exp(exponent(HIGH, F * (1 - MISMATCH)) - exponent(LOW, F)))
show("R for mass 0.15", lambda F: closed_ratio(F, 0.15))
show("R for mass 0.25", lambda F: closed_ratio(F, 0.25))
show("R in thin film", lambda F: action_ratio(F, thickness=THIN))
show("Field over rough breakdown field", lambda F: F / BREAKDOWN, 1)
show("Field over rough coercive field", lambda F: F / COERCIVE, 1)
show_sci("WKB current, low barrier, 0 K (A/cm2)", lambda F: current(LOW, F))
show_sci("WKB current, high barrier, 0 K (A/cm2)", lambda F: current(HIGH, F))
show_sci("Power per area, low barrier (W/cm2)",
         lambda F: current(LOW, F) * F * MVCM * FILM)
print("verified")
```

It prints:

```
Barriers (eV): 1.0 and 1.2; mass (m_e): 0.2
Film thickness (nm): 5.0; thin film (nm): 1.5
Rough optical permittivity: 4.0
Rough breakdown, coercive field (MV/cm): 5.0, 1.5
Temperature (K): 300.0
Electrode kinetic energy (eV): 5.0
S*F, low barrier (MV/cm): 30.55
S*F, high barrier (MV/cm): 40.16
F ln R (MV/cm): 9.609
Below: value at first field | value at second field
Field (MV/cm): 5.0 | 10.0
Exponent S, low barrier: 6.110 | 3.055
Exponent S, high barrier: 8.031 | 4.016
ln R: 1.922 | 0.961
Exponential ratio R: 6.833 | 2.614
Exit distance, low barrier (nm): 2.00 | 1.00
Exit distance, high barrier (nm): 2.40 | 1.20
Voltage across film (V): 2.50 | 5.00
R times phi2/phi1: 8.199 | 3.137
Full WKB current ratio, 0 K: 7.975 | 3.001
Full WKB current ratio, 300 K: 7.830 | 2.988
300 K over 0 K current, low barrier: 1.112 | 1.030
Exact transmission ratio, normal incidence, no far electrode: 6.832 | 2.531
Image lowering of barrier top (eV): 0.424 | 0.600
S with image force, low barrier: 4.681 | 1.762
S with image force, high barrier: 6.661 | 2.771
R with image force: 7.242 | 2.742
R, high-barrier field 5 % lower: 10.427 | 3.229
R for mass 0.15: 5.282 | 2.298
R for mass 0.25: 8.572 | 2.928
R in thin film: 2.319 | 2.614
Field over rough breakdown field: 1.0 | 2.0
Field over rough coercive field: 3.3 | 6.7
WKB current, low barrier, 0 K (A/cm2): 7.49e+04 | 5.76e+06
WKB current, high barrier, 0 K (A/cm2): 9.39e+03 | 1.92e+06
Power per area, low barrier (W/cm2): 1.87e+05 | 2.88e+07
verified
```
